# Gap closing in a superlattice of tunnel-coupled Dirac surfaces

## What goes wrong without the result

Tunnelling between two Dirac surfaces opens a gap. It is natural to infer that a superlattice with two kinds of tunnelling, one through its topological layers and one across its normal spacers, is gapped more strongly than with either alone. The inference fails. A coupling of 30 meV of either kind, acting alone, gives a gap of 60 meV; both together, at 30 meV each, give no gap. It is equally unsafe to call the stack topological because its layers are: the thickness of the spacer can decide whether the end of the stack carries a Dirac cone.

## The model

The stack repeats with period $d=d_T+d_N$, where $d_T$ is the thickness of a topological-insulator layer and $d_N$ that of a normal spacer. Cell $i$ is one topological layer. It has a top and a bottom surface, each with one Dirac cone. With in-plane wavevector $\mathbf k=(k_x,k_y)$, spin matrices $\sigma$ and $A=\hbar v$, the top surface has

$$h(\mathbf k)=A(\sigma_xk_y-\sigma_yk_x),$$

and the bottom surface has $-h$, because its outward normal is reversed. Energies are measured from the Dirac points.

An electron tunnels without changing its spin:

- $S$ couples the top of cell $i$ to the bottom of the same cell, through the topological layer;
- $D$ couples the top of cell $i$ to the bottom of cell $i+1$, across the spacer.

Time reversal flips spin and $\mathbf k$ and complex-conjugates amplitudes. It leaves $h$ unchanged and turns $S,D$ into $S^*,D^*$, so symmetry under it makes both real. The algebra below is kept general, since complex values cost nothing.

Further assumptions are perfect periodicity, tunnelling independent of $\mathbf k$, no coupling beyond neighbouring surfaces, and energies well below the remote bulk bands of both materials. Electron interactions are left out.

## From the stack to a four-by-four matrix

Let $t_i$ and $b_i$ be the two-component spin amplitudes on the top and bottom of cell $i$. The couplings give

$$Et_i=ht_i+Sb_i+Db_{i+1},$$
$$Eb_i=-hb_i+S^*t_i+D^*t_{i-1}.$$

The second line contains $t_{i-1}$ because the bottom of cell $i$ faces the top of the cell below. For a Bloch wave, $t_i=e^{i\theta i}t$ and $b_i=e^{i\theta i}b$ (the $i$ multiplying $\theta$ in front is the imaginary unit, the last one the cell number), with $\theta=k_zd$. Dividing out the common phase leaves

$$Et=ht+\Delta b,\qquad Eb=-hb+\Delta^*t,\qquad \Delta(\theta)=S+De^{i\theta}.$$

With matrices $\tau$ acting on (top, bottom), this is

$$H=\tau_zh+M,\qquad M=\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix}.$$

The two tunnelling paths therefore add as amplitudes, with a relative phase set by $\theta$.

## The spectrum

Squaring $H$ gives

$$H^2=h^2+M^2+(\tau_zM+M\tau_z)h,$$

where $\tau_z^2=1$ was used, and $h$ was moved past $M$ because they act on different indices. The three pieces are as follows.

- $h^2=A^2[k_y^2+k_x^2-k_xk_y(\sigma_x\sigma_y+\sigma_y\sigma_x)]=A^2k^2$, since $\sigma_x$ and $\sigma_y$ anticommute.
- $M^2=|\Delta|^2$, by direct multiplication.
- $\tau_zM+M\tau_z=0$, since $M$ is off-diagonal in $\tau$.

Hence

$$E^2=A^2k^2+|\Delta(\theta)|^2.$$

The trace of $H$ is zero, so two of its four levels are $+|E|$ and two are $-|E|$.

## The gap and its closing

Let $\varphi=\arg D-\arg S$. Then

$$|\Delta|^2=|S|^2+|D|^2+2\,\mathrm{Re}(S^*De^{i\theta})
=|S|^2+|D|^2+2|S||D|\cos(\theta+\varphi).$$

Adding and subtracting $2|S||D|$, and using $1+\cos x=2\cos^2(x/2)$,

$$|\Delta|^2=(|S|-|D|)^2+4|S||D|\cos^2\frac{\theta+\varphi}{2}.$$

Both terms are non-negative, and the second vanishes at $\theta+\varphi=\pi$. The term $A^2k^2$ is smallest at $k=0$. The lowest positive level is thus $\big||S|-|D|\big|$, the highest negative level is its mirror image, and

$$\boxed{E_{\rm gap}=2\big||S|-|D|\big|.}$$

Within the model the gap closes if and only if $|S|=|D|$. For nonzero real couplings it closes at $\theta=\pi$ when their signs agree and at $\theta=0$ when they differ. There the two paths have equal weight and opposite phase, and the tunnelling amplitude cancels.

Two limits help. If $D=0$, the layers are separate films, each with gap $2|S|$, and nothing depends on $\theta$. If both couplings vanish, the magnitudes are again equal and the gap is zero, but now at every $\theta$: these are isolated Dirac surfaces.

Near the closing point write $\theta+\varphi=\pi+qd$. Then $\cos^2[(\pi+qd)/2]=\sin^2(qd/2)\approx q^2d^2/4$, so

$$E^2\approx A^2k^2+(|S|-|D|)^2+|SD|d^2q^2.$$

At equality this is a three-dimensional Dirac cone, with $\hbar v_z=d\sqrt{|SD|}$ along the stack.

## Which side is topological

Take $S$ and $D$ real. Inversion about the middle of a topological layer exchanges top and bottom and reverses $\mathbf k$ and $\theta$. It is represented by $\tau_x$. At $k=0$ the two inversion-symmetric points have

$$H(\theta=0)=(S+D)\tau_x,\qquad H(\theta=\pi)=(S-D)\tau_x.$$

The occupied level, of negative energy, has parity $-\mathrm{sgn}(S+D)$ at the first point and $-\mathrm{sgn}(S-D)$ at the second. Their product, counting one state of each spin pair, is

$$\mathrm{sgn}(S^2-D^2).$$

It reverses when the gap closes. The model does not describe the other inversion-symmetric points, at the edge of the in-plane Brillouin zone, so this shows a change of the topological index and not its absolute value.

The end of a stack settles which side is which. Let the stack begin with the bottom surface of cell 1 and continue upwards without limit. Look for a state living on bottom surfaces, $t_i=0$. The first amplitude equation then requires

$$Sb_i+Db_{i+1}=0\quad\Rightarrow\quad b_i=\left(-\frac SD\right)^{i-1}b_1.$$

This decays into the stack if $|D|>|S|$ and cannot be normalized otherwise. The second equation reduces to $Eb_i=-hb_i$, so $E=\pm Ak$: one unpaired Dirac cone is bound to the end. Since each surface is assumed to have no other cone anywhere in the in-plane Brillouin zone, this is the mark of a strong topological insulator. The reason is simple. The stronger coupling $D$ pairs surfaces across the spacers, and the outermost surface has no spacer partner.

For $|S|>|D|$ no cone is bound to the end, so the stack is not a strong topological insulator. It need not be trivial. If each film is itself a two-dimensional topological insulator, the stack is a weak one, with states on its side faces. That is decided away from $k=0$, where the basic model is silent: a tunnelling $S-\beta k^2$ with $S$ and $\beta$ of the same sign, as used below, gives the weak phase, and opposite signs give a trivial stack.

In a stack of $N$ cells the states of the two ends overlap. With $r=|S/D|$, each has normalization factor $\sqrt{1-r^2}$, up to terms of order $r^{2N}$. In the matrix element between them all rows cancel except the last, where $b_{N+1}$ is missing. When the overlap is weak, $r^N\ll1$, the distance of these levels from zero energy at $k=0$ is therefore

$$\epsilon\approx|S|\,r^{N-1}(1-r^2).$$

## A worked example

Take rough values for a superlattice of the Sb$_2$Te$_3$/GeTe type: $A=0.30$ eV nm (a velocity of $4.6\times10^5$ m/s), $d_T=2.0$ nm and $S=30$ meV. For the spacer assume

$$D(d_N)=150\ \mathrm{meV}\;e^{-d_N/(0.50\ \mathrm{nm})}.$$

This exponential law is an input, not a consequence of the model. $A$, $S$ and $d_T$ are held fixed while $d_N$ varies. Setting $D=S$ gives

$$d_N^*=0.50\ln\frac{150}{30}=0.805\ \mathrm{nm}.$$

A numerical search for the thickness of smallest gap, made by diagonalizing $H$ over $k$ and $\theta$, gives the same value. The period is then 2.805 nm, and $\hbar v_z=2.805\times30=84$ meV nm, less than a third of the in-plane 300 meV nm.

| $d_N$ (nm) | $D$ (meV) | Gap (meV) | Parity product |
|---|---|---|---|
| 0.4 | 67.4 | 74.8 | $-1$ |
| 0.8 | 30.3 | 0.6 | $-1$ |
| 1.2 | 13.6 | 32.8 | $+1$ |

The first gap, for instance, is $2(67.4-30.0)=74.8$ meV. Thickening the spacer first removes the gap and then restores it, with the opposite parity product.

An open stack of 12 cells shows the end states. At $d_N=0.4$ nm diagonalization finds four states near zero energy at $k=0$, two spins at each of two ends; at 1.2 nm it finds none. For the thin spacer $r=30/67.4=0.445$, so the amplitude decays over $2.4/\ln(1/0.445)=3.0$ nm. The overlap formula gives $30\times0.445^{11}\times(1-0.445^2)\approx0.003$ meV, in agreement with the computed 0.0033 meV. At $k=0.05$ nm$^{-1}$ the end state lies at 15 meV, which is $Ak$.

## Where the condition changes

**A potential difference.** Let the top surfaces have potential $+V$ and the bottom surfaces $-V$. Then $H=\tau_z(h+V)+M$. On an eigenstate of $h$, with eigenvalue $\pm Ak$, the same squaring gives

$$E^2=(V\pm Ak)^2+|\Delta|^2.$$

The gap is still $2\big||S|-|D|\big|$, but its minimum lies on the ring $Ak=|V|$. For $V=20$ meV the radius is 0.067 nm$^{-1}$.

**Tunnelling that depends on $k$.** Replace $S$ by $S-\beta k^2$. Without $V$, the inequality $E^2\ge A^2k^2$ still confines closure to $k=0$, where $\beta$ has no effect. With $V$, closure needs $|S-\beta k^2|=|D|$ on the ring. For a rough $\beta=0.5$ eV nm$^2$, the change in $S$ there is $0.5\times0.0667^2$ eV, or about 2 meV.

**An exchange field.** Add $b\sigma_z$ with $b>0$, which breaks time reversal. The term $\tau_zh$ anticommutes with both $M$ and $\sigma_z$, while $M$ and $\sigma_z$ commute. Since $M$ has eigenvalues $\pm|\Delta|$,

$$E^2=A^2k^2+(|\Delta|\pm b)^2.$$

The gap now vanishes whenever $|\Delta|=b$ for some $\theta$, that is, for

$$\big||S|-|D|\big|\le b\le|S|+|D|.$$

Equality of the couplings is no longer required. With $S=30$ and $D=25$ meV, $b=2$ meV leaves a gap of $2(5-2)=6$ meV, but $b=10$ meV leaves none.

**Longer-range tunnelling.** Remote bands, placed at a rough $E_b=100$ meV, allow indirect hops. Hopping between like surfaces of neighbouring cells has size $u\sim SD/E_b=9$ meV at $S=D=30$ meV. Inversion symmetry makes it equal for top and bottom surfaces. It then adds $2u\cos\theta$ to all four levels, so it cannot open the direct gap. Nor do the bands overlap in energy at closure. With $s=|\cos(\theta/2)|$, the upper valence level at $k=0$ is

$$2u(2s^2-1)-2Ss=-2u-2s(S-2us)\le-2u,$$

because $2u=18$ meV is less than $S$ and $s\le1$. The conduction levels lie at or above $-2u$.

Hops between unlike surfaces can move the closing point. The path $D,S,D$ adds $fe^{2i\theta}$ to $\Delta$, and the path $S,D,S$ adds $ge^{-i\theta}$, with sizes $f\sim SD^2/E_b^2$ and $g\sim S^2D/E_b^2$. At $\theta=\pi$,

$$\Delta=S-D+f-g.$$

At $S=D$ both are 2.7 meV and cancel if their signs agree; if the signs differ they add, and the gap there is 10.8 meV. If a positive $f$ acts alone and is held fixed at 2.7 meV as $D$ varies, the gap at $S=D$ is 5.4 meV, and closure moves to $D=32.7$ meV, or $d_N=0.762$ nm, a shift of $-0.043$ nm. This estimates the size of the effect; the true signs need a calculation of the remote bands.

## Beside a real memory superlattice

The layer thicknesses and the velocity are of the order met in Sb$_2$Te$_3$/GeTe stacks. The couplings are not material values. A free Sb$_2$Te$_3$ film only 2 nm thick is expected to have a gap of a few hundred meV, which means $|S|$ above the assumed remote-band energy and outside the range of the model; $S=30$ meV suits a thicker layer. In layers this thin the couplings are at best effective parameters. At $d_N=0.4$ nm the top of the model's band at $k=0$ is $S+D=97$ meV, right at the assumed remote bands, so that row of the table is at the edge of validity. The estimates above give $u=20$, $f=14$ and $g=6$ meV there: $u$ alone makes the gap indirect and lowers it from 75 to 54 meV, and $f$ and $g$ move the direct gap between 35 and 114 meV, depending on their signs. The 0.6 meV gap at 0.8 nm is smaller than the 2.7 meV correction just estimated, so the model cannot say on which side of closure such a spacer lies. A real GeTe spacer also grows in atomic bilayers of roughly 0.35 nm, so its thickness cannot be tuned continuously to the critical value. Steps and intermixing would make the couplings vary across a film. Bulk GeTe is, moreover, polar at room temperature. If the spacers are polar too, inversion symmetry is lost, and neither the parity products nor the equality of hops on top and bottom surfaces can be relied on.

Temperature blurs the closing. At 300 K, $k_BT=25.9$ meV, and the gap is below this for $d_N$ between 0.63 and 1.09 nm.

Heavy doping breaks the assumption that the relevant energies lie well below the remote bands. To count holes at $S=D$, fix $\theta$. The filled circle of radius $k_F$ holds $2\pi k_F^2/(2\pi)^2=k_F^2/2\pi$ states per area, the 2 being the degeneracy, with $k_F^2=(E_F^2-|\Delta|^2)/A^2$. Here $E_F$ is the depth of the Fermi level below the Dirac point. The average of $|\Delta|^2$ over $\theta$ is $2S^2$, and there is one period per length $d$. For $E_F\ge2S$,

$$p=\frac{E_F^2-2S^2}{2\pi A^2d}.$$

A rough hole density of $10^{20}$ cm$^{-3}$, which is 0.1 nm$^{-3}$, gives

$$E_F=\sqrt{2\pi(0.30)^2(0.1)(2.805)+2(0.030)^2}\approx0.40\ \mathrm{eV}.$$

This is four times the assumed remote-band energy, so the figure shows that the model has been left behind and is not a prediction of the Fermi level. The model reaches its limit of 100 meV at about $5\times10^{18}$ cm$^{-3}$. Even there, a $k$-dependence with $\beta=0.5$ eV nm$^2$ would change the tunnelling by up to 56 meV, more than $S$ itself, so the detailed bands at that energy are unreliable.

The closing at $|S|=|D|$ is thus a statement about the band structure near the Dirac point. It does not by itself predict the resistance of a heavily doped memory cell or explain its switching. To use spacer thickness as a control of the gap, one would need a Fermi level near the Dirac point, thickness uniform on the atomic scale, and a temperature for which $k_BT$ is well below the intended gap. The numerical output lists the main values used here.

## Calculated quantities

```
Largest ring-spectrum error: 5.0e-14 meV
Largest gap-formula error: 1.6e-14 meV
Closing theta/pi, equal signs: 1.000
Closing theta/pi, opposite signs: 0.000
Input hbar times surface velocity: 0.30 eV nm
Surface velocity: 4.56e+05 m/s
Input topological-layer thickness: 2.0 nm
Input coupling S: 30.0 meV
Input spacer prefactor: 150.0 meV
Input spacer decay length: 0.50 nm
Critical spacer, formula: 0.8047 nm
Critical spacer, numerical search: 0.8047 nm
Period at closure: 2.805 nm
hbar times stacking velocity at closure: 84.14 meV nm
Spacer 0.4 nm: D = 67.40 meV, gap = 74.80 meV, parity product = -1
Spacer 0.8 nm: D = 30.28 meV, gap = 0.57 meV, parity product = -1
Spacer 1.2 nm: D = 13.61 meV, gap = 32.78 meV, parity product = +1
Cells in open stack: 12
End states at k=0, spacer 0.4 nm: 4
End states at k=0, spacer 1.2 nm: 0
End amplitude ratio per cell, 0.4 nm: 0.4451
End amplitude decay length, 0.4 nm: 2.97 nm
End-state energy from zero at k=0: 0.00327 meV
End-state energy at k=0.05/nm: 15.000 meV
Thermal energy at 300 K: 25.85 meV
Gap below kT for spacer: 0.626 to 1.087 nm
Input remote-band energy: 100.0 meV
Input hole density: 1.0e+20 cm^-3
Fermi depth extrapolated from model: 0.401 eV
Hole density at remote-band limit: 5.17e+18 cm^-3
Input potential asymmetry V: 20.0 meV
Closing-ring radius for V: 0.0667 nm^-1
Input tunnelling curvature: 0.50 eV nm^2
Wavevector at remote-band energy: 0.333 nm^-1
Tunnelling change at that wavevector: 55.6 meV
Same-surface next-cell coupling: 9.00 meV
Longer opposite-surface coupling: 2.70 meV
Gap at S=D from one longer coupling: 5.40 meV
Critical spacer with that coupling: 0.7616 nm
Critical-spacer shift: -0.0431 nm
Exchange test coupling D: 25.0 meV
Gap with exchange 2.0 meV: 6.00 meV
Gap with exchange 10.0 meV: 0.00 meV
```
